# The optical f-sum rule and the effective electron count of a film: verification in Python

```python
# Optical f-sum rule: integral_0^inf w*eps2(w) dw = 2 pi^2 n e^2/m  (Gaussian units),
# for a causal medium whose high-frequency response is that of free electrons.
# Effective count: N_eff(wc) = m/(2 pi^2 e^2 n_a) * integral_0^wc w*eps2(w) dw.
# w: angular frequency; eps2: imaginary permittivity; n: electron density;
# n_a: atom density; e, m: electron charge and mass. Time factor exp(-i w t).
# K(t): current response to a unit field impulse; sigma(w): its transform.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import eigh, expm

# ---------- Theorem on a non-Lorentzian causal kernel, with K(0+) = 1 ----------
t = np.linspace(0.0, 12.0, 12001)
kernel = np.exp(-t**2 / 2) * np.cos(3 * t)


def sigma(z):
    return simpson(kernel * np.exp(1j * z * t), x=t)


freq = np.linspace(0.0, 14.0, 701)
absorption = np.array([4 * np.pi * sigma(w).real for w in freq])  # w*eps2
kernel_sum = simpson(absorption, x=freq)
assert abs(kernel_sum / (2 * np.pi**2) - 1) < 1e-6
assert absorption.min() > -1e-5  # passive, up to quadrature error

radius = 60.0
for angle in (0.0, np.pi / 4, np.pi / 2, np.pi):
    z = radius * np.exp(1j * angle)
    assert abs(-1j * z * sigma(z) - 1) < 5e-3  # leading correction 10/radius^2
theta = np.linspace(0.0, np.pi, 201)
arc_points = radius * np.exp(1j * theta)
arc_values = np.array([4j * np.pi * sigma(z) * 1j * z for z in arc_points])
arc = simpson(arc_values, x=theta)
assert abs(arc / (-4j * np.pi**2) - 1) < 2e-3

# ---------- Quantum electron in a quartic well, hbar = m = 1 ----------
big, size = 130, 120
lower = np.diag(np.sqrt(np.arange(1, big)), 1)
x_big = (lower + lower.T) / np.sqrt(2)
p_big = 1j * (lower.T - lower) / np.sqrt(2)
h_big = (p_big @ p_big).real / 2 + np.linalg.matrix_power(x_big, 4) / 4
position, momentum = x_big[:size, :size], p_big[:size, :size]
levels, states = eigh(h_big[:size, :size])
x_eig = states.T @ position @ states
gaps = levels[None, :] - levels[:, None]  # gaps[i, j] = E_j - E_i
strength = 2 * gaps * x_eig**2
assert abs(strength[0].sum() - 1) < 1e-8
assert abs(strength[1].sum() - 1) < 1e-8

# Current after a weak impulse, propagated directly, against the oscillator sum
kick = 0.01
kicked = expm(1j * kick * position) @ states[:, 0]
for time in (0.0, 0.7, 2.0):
    later = states @ (np.exp(-1j * levels * time) * (states.T @ kicked))
    velocity = (later.conj() @ momentum @ later).real / kick
    assert abs(velocity - np.sum(strength[0] * np.cos(gaps[0] * time))) < 1e-3

# Polarizability tends to the free-electron value -1/w^2
high = 100.0
free_ratio = np.sum(strength[0] * high**2 / (high**2 - gaps[0]**2))
assert abs(free_ratio - 1) < 2e-3

# Two electrons of equal spin fill levels 0 and 1: transitions to empty levels only
core_strength = strength[0, 2:].sum()
valence_strength = strength[1, 2:].sum()
assert abs(core_strength + valence_strength - 2) < 1e-8
assert valence_strength > 1 > core_strength

# ---------- Model film: constants in Gaussian units, energies in eV ----------
charge = sc.e * sc.c * 10          # esu
mass = sc.m_e * 1e3                # g
hbar = sc.hbar * 1e7               # erg s
ev = sc.e * 1e7                    # erg
atom_density = 5.0e22              # cm^-3
unit_plasma = hbar * np.sqrt(4 * np.pi * atom_density * charge**2 / mass) / ev
si_plasma = sc.hbar / sc.e * np.sqrt(
    atom_density * 1e6 * sc.e**2 / (sc.epsilon_0 * sc.m_e))
assert abs(unit_plasma / si_plasma - 1) < 1e-8

# Each group: electrons per atom, resonance energy, damping energy
conduction, interband, core = (1, 0.0, 0.1), (3, 5.0, 2.0), (10, 150.0, 30.0)
film = [conduction, interband, core]
electrons = sum(g[0] for g in film)


def eps_minus_one(energy, groups):
    return sum(unit_plasma**2 * num / (res**2 - energy**2 - 1j * energy * damp)
               for num, res, damp in groups)


def weight(energy, groups):
    return energy * eps_minus_one(energy, groups).imag


BREAKS = [0.1, 0.5, 1, 3, 5, 7, 10, 20, 40, 80, 120, 150, 180, 300, 1e3, 1e4]


def integrate(func, start, stop):
    edges = [start] + [b for b in BREAKS if start < b < stop]
    total = 0.0
    if np.isinf(stop):
        total += quad(lambda u: func(1 / u) / u**2, 0, 1 / edges[-1], limit=200)[0]
    else:
        edges.append(stop)
    for left, right in zip(edges[:-1], edges[1:]):
        total += quad(func, left, right, limit=200)[0]
    return total


def count(groups, start, stop):
    area = integrate(lambda en: weight(en, groups), start, stop)  # eV^2
    return mass / (2 * np.pi**2 * charge**2 * atom_density) * area * (ev / hbar)**2


full_area = integrate(lambda en: weight(en, film), 0, np.inf)
full_count = count(film, 0, np.inf)
assert abs(full_count - electrons) < 1e-6

cutoffs = [1.0, 10.0, 40.0, 150.0, 1000.0, 10000.0]
counts = [count(film, 0, c) for c in cutoffs]
assert all(b > a for a, b in zip(counts[:-1], counts[1:]))

# Weight lost below and above a measured range
low_edge, gap_energy = 0.5, 40.0
missed_drude = count([conduction], 0, low_edge)
assert abs(missed_drude - 2 / np.pi * np.arctan(low_edge / conduction[2])) < 1e-7
window_count = count(film, low_edge, gap_energy)
damping_sum = sum(g[0] * g[2] for g in film)
tails = [2 * damping_sum / (np.pi * c) for c in cutoffs[-2:]]
deficits = [electrons - c for c in counts[-2:]]
assert abs(tails[1] / deficits[1] - 1) < 1e-2
assert abs(tails[0] / deficits[0] - 1) < 5e-2

# Kramers-Kronig value of eps1 in the gap, and the plateau formula
eps1_direct = 1 + eps_minus_one(gap_energy, film).real


def kk_integrand(en):
    return weight(en, film) / (en**2 - gap_energy**2)


principal = quad(lambda en: weight(en, film) / (en + gap_energy), 20, 80,
                 weight='cauchy', wvar=gap_energy)[0]
eps1_kk = 1 + 2 / np.pi * (integrate(kk_integrand, 0, 20) + principal
                           + integrate(kk_integrand, 80, np.inf))
assert abs(eps1_kk - eps1_direct) < 1e-6
background = 1 + 2 / np.pi * integrate(
    lambda en: weight(en, film) / en**2, gap_energy, np.inf)
gap_count = counts[cutoffs.index(gap_energy)]
eps1_plateau = background - unit_plasma**2 * gap_count / gap_energy**2
assert abs(eps1_plateau - eps1_direct) < 0.01
assert abs(eps1_plateau - background + 1 - eps1_direct) > 0.02  # background matters

# ---------- Two examples where an assumption and the sum rule both fail ----------
acausal = [(3, 5.0, 2.0), (1, 5.0, -2.0)]  # second group has poles in upper half-plane
acausal_limit = -1e8 * eps_minus_one(1e4, acausal).real / unit_plasma**2
acausal_count = count(acausal, 0, np.inf)
assert abs(acausal_limit - 4) < 1e-4
assert abs(acausal_count - 2) < 1e-6


def debye_area(limit):  # eps - 1 = 1/(1 - i w), in units of the relaxation rate
    return quad(lambda w: w * (1 / (1 - 1j * w)).imag, 0, limit, limit=200)[0]


debye_ratio = debye_area(2000.0) / debye_area(1000.0)
assert abs(debye_ratio - 2) < 0.01

# ---------- Printed results ----------
print(f"Non-Lorentzian kernel: sum / (2 pi^2 K(0+)) = {kernel_sum/(2*np.pi**2):.6f}")
print(f"Arc integral / (-4 i pi^2 K(0+)), real part = {(arc/(-4j*np.pi**2)).real:.5f}")
print(f"Quartic well: total strength from level 0 = {strength[0].sum():.6f}")
print(f"Quartic well: strength of transition 0 to 1 = {strength[0, 1]:.4f}")
print(f"Two electrons: strength from lower level = {core_strength:.4f}")
print(f"Two electrons: strength from upper level = {valence_strength:.4f}")
print(f"Quartic well: -w^2 alpha m/e^2 at w = {high:.0f} (hbar=m=1): {free_ratio:.5f}")
print(f"Atom density = {atom_density:.2e} cm^-3")
print(f"Plasma energy for one electron per atom = {unit_plasma:.4f} eV")
print(f"Plasma energy for all electrons = {unit_plasma*np.sqrt(electrons):.3f} eV")
for name, g in zip(("conduction", "interband", "core"), film):
    print(f"Group {name}: {g[0]} electrons/atom, resonance {g[1]} eV, damping {g[2]} eV")
print(f"Full integral of E*eps2 dE, numerical = {full_area:.3f} eV^2")
print(f"Sum-rule value of that integral = {np.pi/2*electrons*unit_plasma**2:.3f} eV^2")
print(f"N_eff without cut-off = {full_count:.6f} electrons/atom")
for c, value in zip(cutoffs, counts):
    print(f"N_eff up to {c:.0f} eV = {value:.4f} electrons/atom")
for name, g in zip(("conduction", "interband", "core"), film):
    part = count([g], 0, gap_energy)
    print(f"Part of N_eff({gap_energy:.0f} eV) from {name} = {part:.4f} electrons/atom")
print(f"Count from {low_edge} to {gap_energy:.0f} eV = {window_count:.4f} electrons/atom")
print(f"Drude weight missed below {low_edge} eV = {missed_drude:.4f} electrons/atom")
for c, d, a in zip(cutoffs[-2:], deficits, tails):
    print(f"Missing above {c:.0f} eV: {d:.4f}, tail formula {a:.4f} electrons/atom")
print(f"eps1 at {gap_energy:.0f} eV, direct = {eps1_direct:.5f}")
print(f"eps1 at {gap_energy:.0f} eV, Kramers-Kronig = {eps1_kk:.5f}")
print(f"Background permittivity from higher absorption = {background:.5f}")
print(f"eps1 at {gap_energy:.0f} eV, plateau formula = {eps1_plateau:.5f}")
print(f"Acausal mixture: count from high-frequency limit = {acausal_limit:.4f}")
print(f"Acausal mixture: count from integral = {acausal_count:.4f}")
print(f"Debye integral: ratio when cut-off is doubled = {debye_ratio:.4f}")
print("no test failed")
```

Running it gives:

```
Non-Lorentzian kernel: sum / (2 pi^2 K(0+)) = 1.000000
Arc integral / (-4 i pi^2 K(0+)), real part = 1.00000
Quartic well: total strength from level 0 = 1.000000
Quartic well: strength of transition 0 to 1 = 0.9888
Two electrons: strength from lower level = 0.0112
Two electrons: strength from upper level = 1.9888
Quartic well: -w^2 alpha m/e^2 at w = 100 (hbar=m=1): 1.00014
Atom density = 5.00e+22 cm^-3
Plasma energy for one electron per atom = 8.3031 eV
Plasma energy for all electrons = 31.068 eV
Group conduction: 1 electrons/atom, resonance 0.0 eV, damping 0.1 eV
Group interband: 3 electrons/atom, resonance 5.0 eV, damping 2.0 eV
Group core: 10 electrons/atom, resonance 150.0 eV, damping 30.0 eV
Full integral of E*eps2 dE, numerical = 1516.116 eV^2
Sum-rule value of that integral = 1516.116 eV^2
N_eff without cut-off = 14.000000 electrons/atom
N_eff up to 1 eV = 0.9387 electrons/atom
N_eff up to 10 eV = 3.5392 electrons/atom
N_eff up to 40 eV = 3.9108 electrons/atom
N_eff up to 150 eV = 8.0165 electrons/atom
N_eff up to 1000 eV = 13.8023 electrons/atom
N_eff up to 10000 eV = 13.9805 electrons/atom
Part of N_eff(40 eV) from conduction = 0.9984 electrons/atom
Part of N_eff(40 eV) from interband = 2.9036 electrons/atom
Part of N_eff(40 eV) from core = 0.0088 electrons/atom
Count from 0.5 to 40 eV = 3.0362 electrons/atom
Drude weight missed below 0.5 eV = 0.8743 electrons/atom
Missing above 1000 eV: 0.1977, tail formula 0.1949 electrons/atom
Missing above 10000 eV: 0.0195, tail formula 0.0195 electrons/atom
eps1 at 40 eV, direct = 0.85881
eps1 at 40 eV, Kramers-Kronig = 0.85881
Background permittivity from higher absorption = 1.03097
eps1 at 40 eV, plateau formula = 0.86246
Acausal mixture: count from high-frequency limit = 4.0000
Acausal mixture: count from integral = 2.0000
Debye integral: ratio when cut-off is doubled = 2.0016
no test failed
```
